# Electric field gradient and quadrupole coupling of the deuteron in HD: a numerical check

```python
# Result under test (Hartree atomic units unless stated):
#   C_Q = e Q q / h,  C_Q/MHz = 234.96 (Q/barn)(q/a.u.)
#   In HD, with D at the origin and the proton at z = R, the traceless field gradient at D is
#   q = 2/R^3 + q_el,  q_el = -int rho (3 cos^2 theta - 1)/r^3,  f = -q_el R^3/2 (cancelled fraction).
#   f is about one half at R = 1.4 bohr and tends to 1 at large R.
#   Two undisturbed 1s atoms (promolecule): q = exp(-2R)(8/3 + 4/R + 4/R^2 + 2/R^3).
# rho: electron density, V: electrostatic potential, Q: nuclear quadrupole moment.
import numpy as np, scipy.linalg as sla, sympy as sp, mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from numpy.polynomial import Chebyshev
from numpy.polynomial.legendre import leggauss
from pyscf import gto, lib, ao2mo, fci
from pyscf.scf.hf import dot_eri_dm
lib.num_threads(1)
pc = lambda name: sc.physical_constants[name][0]
R0 = 1.4

# ---- conversion factor by four roads
a0, barn = pc('Bohr radius'), 1e-28
efg_unit = pc('atomic unit of electric field gradient')
factor = (pc('Hartree energy')/sc.h)*(barn/a0**2)/1e6
factor_table = sc.e*barn*efg_unit/sc.h/1e6
mp.mp.dps = 40
coulomb = mp.mpf(sc.e)/(4*mp.pi*mp.mpf(sc.epsilon_0)*mp.mpf(a0))
grad_SI = float(mp.diff(lambda u: coulomb/(1 - u), 0, 2))/a0**2   # proton one bohr away: 2 a.u.
factor_coulomb = sc.e*barn*(grad_SI/2)/sc.h/1e6
a0_from_alpha = sc.alpha/(4*np.pi*sc.Rydberg)
factor_rydberg = 2*sc.c*sc.Rydberg*barn/a0_from_alpha**2/1e6
for other in (factor_table, factor_coulomb, factor_rydberg):
    assert abs(other/factor - 1) < 1e-8
assert abs(factor - 234.96) < 0.005
print(f"Hartree energy / h = {pc('Hartree energy')/sc.h:.7e} Hz")
print(f"Bohr radius = {a0:.7e} m")
print(f"barn / a0^2 = {barn/a0**2:.7e}")
print(f"atomic unit of gradient = {efg_unit:.7e} V/m^2")
print(f"conversion factor = {factor:.4f} MHz per (a.u. barn)")

# ---- classical quadrupole energy: charges 1/2 at +-a n, unit charge at distance R0
a = 0.01
for beta in (0.0, 0.5, 1.0, np.pi/2):
    n = np.array([np.sin(beta), 0, np.cos(beta)]); P = np.array([0, 0, R0])
    exact = 0.5/np.linalg.norm(P - a*n) + 0.5/np.linalg.norm(P + a*n) - 1/R0
    scale = (2*a*a)*(2/R0**3)/4
    assert abs(exact - scale*(1.5*np.cos(beta)**2 - 0.5)) < 1e-4*scale   # next term ~ (a/R)^2

# ---- spin operator against quadrature over l = 1 states, tilted axial field with q = 1
ct, wt = leggauss(8); ph = 2*np.pi*np.arange(12)/12
ct, ph = np.meshgrid(ct, ph, indexing='ij'); w = wt[:, None]*(2*np.pi/12)*np.ones_like(ph)
st = np.sqrt(1 - ct**2)
xyz = np.array([st*np.cos(ph), st*np.sin(ph), ct])
Y = np.array([-np.sqrt(3/(8*np.pi))*st*np.exp(1j*ph), np.sqrt(3/(4*np.pi))*ct + 0j,
              np.sqrt(3/(8*np.pi))*st*np.exp(-1j*ph)])
n = np.array([0.3, -0.5, 0.7]); n /= np.linalg.norm(n)
Vab = 0.5*(3*np.outer(n, n) - np.eye(3))
Qmom = np.sum(w*abs(Y[0])**2*(3*ct**2 - 1))
Hquad = np.einsum('mtp,tp,ntp->mn', Y.conj(), w*0.5*np.einsum('ab,atp,btp->tp', Vab, xyz, xyz), Y)
Ip = np.sqrt(2)*np.eye(3, k=1)
In = n[0]*(Ip + Ip.T)/2 + n[1]*(Ip - Ip.T)/2j + n[2]*np.diag([1., 0, -1])
assert np.allclose(Hquad, Qmom/4*(3*In@In - 2*np.eye(3)), atol=1e-12)
levels = np.sort(np.linalg.eigvalsh(Hquad)/Qmom)
assert np.allclose(levels, [-0.5, 0.25, 0.25], atol=1e-12)
print("I=1 levels in units of h C_Q:", " ".join(f"{x:.4f}" for x in levels))

# ---- promolecule
q_pro = lambda R: np.exp(-2*R)*(8/3 + 4/R + 4/R**2 + 2/R**3)
x, y, z = sp.symbols('x y z', real=True); r = sp.sqrt(x*x + y*y + z*z)
Vatom = sp.exp(-2*r)*(1 + 1/r)
d2 = sp.lambdify((x, y, z), [sp.diff(Vatom, s, 2) for s in (x, y, z)], 'numpy')
for R in (0.8, 1.4, 3.0):
    xx, yy, zz = d2(0.0, 0.0, R)
    assert abs(xx + yy + zz - 4*np.exp(-2*R)) < 1e-12            # Poisson equation, 1s density
    assert abs(zz - (xx + yy + zz)/3 - q_pro(R)) < 1e-12
    inside = quad(lambda s: 4*s*s*np.exp(-2*s), 0, R)[0]
    assert abs(2/R**3*(1 - inside + 4/3*R**3*np.exp(-2*R)) - q_pro(R)) < 1e-10

def panels(edges, m=14):
    t, u = leggauss(m); e = np.array(edges, float); h = np.diff(e)/2
    return ((e[:-1] + h)[:, None] + h[:, None]*t).ravel(), (h[:, None]*u).ravel()
rr, wr = panels([0, .02, .05, .1, .2, .4, .7, 1., 1.2, 1.3, 1.35, 1.38, 1.4, 1.42, 1.45,
                 1.5, 1.6, 1.8, 2.2, 3, 4.5, 7, 11, 16])
th, wth = panels([0, .015, .04, .08, .16, .3, .6, 1.1, 1.8, 2.5, np.pi])
gx, gz = np.outer(rr, np.sin(th)), np.outer(rr, np.cos(th))
ang = 2*np.pi*np.sin(th)*wth
shell_q = lambda rho: -(rho @ (ang*(3*np.cos(th)**2 - 1)))*wr/rr
rho_D = np.exp(-2*np.hypot(gx, gz))/np.pi
rho_H = np.exp(-2*np.hypot(gx, gz - R0))/np.pi
q_nuc = 2/R0**3
assert abs(shell_q(rho_D).sum()) < 1e-10
assert abs(shell_q(rho_H).sum() + q_nuc - q_pro(R0)) < 1e-6
N_in = quad(lambda s: 4*s*s*np.exp(-2*s), 0, R0)[0]
print(f"R = {R0} bohr; proton term 2/R^3 = {q_nuc:.5f} a.u.")
print(f"1s charge within R = {N_in:.5f}; (4 pi/3) R^3 rho(R) = {4/3*R0**3*np.exp(-2*R0):.5f}")
print(f"promolecule: q_el = {q_pro(R0)-q_nuc:.5f}, q = {q_pro(R0):.5f} a.u., f = {1-q_pro(R0)/q_nuc:.4f}")

# ---- two-electron singlet full CI
def solve(R, basis):
    mol = gto.M(atom=[('H', (0, 0, 0)), ('H', (0, 0, R))], unit='Bohr', basis=basis, verbose=0)
    e, U = sla.eigh(mol.intor('int1e_kin') + mol.intor('int1e_nuc'), mol.intor('int1e_ovlp'))
    eri = mol.intor('int2e', aosym='s8'); nb = len(e); pair = e[:, None] + e[None, :]
    def apply_H(C):
        K = U.T @ dot_eri_dm(eri, U @ C @ U.T, hermi=1, with_j=False)[1] @ U
        return pair*C + (K + K.T)/2
    v = np.zeros((nb, nb)); v[0, 0] = 1; B, HB = [], []
    for _ in range(70):
        for _ in range(2):
            for b in B:
                v = v - (b @ v.ravel())*b.reshape(nb, nb)
        v = (v + v.T)/2; v /= np.linalg.norm(v)
        B.append(v.ravel()); HB.append(apply_H(v).ravel())
        small = np.array(B) @ np.array(HB).T
        ev, c = np.linalg.eigh((small + small.T)/2)
        C = c[:, 0] @ np.array(B); res = c[:, 0] @ np.array(HB) - ev[0]*C
        if np.linalg.norm(res) < 3e-8:
            break
        v = res.reshape(nb, nb)/(pair - 2*e[0] + 0.3)
    assert np.linalg.norm(res) < 3e-8
    C = C.reshape(nb, nb)
    return mol, ev[0], 2*U @ C @ C.T @ U.T, (e, U, eri)

def hessian_el(mol, dm):
    with mol.with_rinv_origin((0, 0, 0)):
        ints = mol.intor('int1e_ipiprinv', comp=9) + mol.intor('int1e_iprinvip', comp=9)
    return -2*np.einsum('xij,ij->x', ints, dm).reshape(3, 3)
def q_el(mol, dm):
    T = hessian_el(mol, dm)
    return T[2, 2] - np.trace(T)/3

results = {}
for basis in ('cc-pvtz', 'cc-pvqz', 'cc-pv5z'):
    mol, E, dm, (e, U, eri) = solve(R0, basis)
    results[basis] = q_el(mol, dm); f = -results[basis]/q_nuc
    assert 0.4 < f < 0.65
    print(f"FCI/{basis}: E = {E+1/R0:.6f} Eh, q_el = {results[basis]:.5f}, "
          f"q = {q_nuc+results[basis]:.5f} a.u., f = {f:.4f}")
    if basis == 'cc-pvtz':
        solver = fci.direct_spin1.FCISolver(mol); solver.conv_tol = 1e-12; solver.pspace_size = 800
        Eref, ci = solver.kernel(np.diag(e), ao2mo.incore.full(eri, U), len(e), (1, 1))
        dmref = U @ solver.make_rdm1(ci, len(e), (1, 1)) @ U.T
        assert abs(Eref - E) < 1e-9 and abs(q_el(mol, dmref) - results[basis]) < 1e-5
del eri
qe = results['cc-pv5z']; q5 = q_nuc + qe; f5 = -qe/q_nuc
assert abs(qe - results['cc-pvqz']) < 0.02

# finite differences of the full potential, Poisson trace, axial form
def potential(p):
    with mol.with_rinv_origin(p):
        return 1/np.linalg.norm(p - np.array([0, 0, R0])) - np.sum(dm*mol.intor('int1e_rinv'))
V0 = potential(np.zeros(3))
second = lambda d, h: (potential(h*d) + potential(-h*d) - 2*V0)/h**2
fd = np.array([(4*second(d, 1e-3) - second(d, 2e-3))/3 for d in np.eye(3)])
ao0 = mol.eval_gto('GTOval_sph', np.zeros((1, 3)))[0]; rho0 = ao0 @ dm @ ao0
T = hessian_el(mol, dm)
assert abs(fd[2] - fd.sum()/3 - q5) < 1e-5
assert abs(fd.sum()/(4*np.pi*rho0) - 1) < 1e-5
assert abs(np.trace(T)/(4*np.pi*rho0) - 1) < 1e-8
assert np.allclose(T - np.eye(3)*np.trace(T)/3, qe*np.diag([-.5, -.5, 1]), atol=1e-6)
print(f"5Z: rho(D) = {rho0:.5f} bohr^-3, (4 pi/3) rho(D) = {4*np.pi*rho0/3:.5f} a.u.")
print(f"5Z finite differences: raw V_zz = {fd[2]:.5f}, V_xx = {fd[0]:.5f}, q = {fd[2]-fd.sum()/3:.5f} a.u.")

# real-space quadrature and deformation density
ao = mol.eval_gto('GTOval_sph', np.stack([gx.ravel(), 0*gx.ravel(), gz.ravel()], axis=1))
rho = np.einsum('pi,pi->p', ao @ dm, ao).reshape(gx.shape)
assert abs((rho @ ang) @ (wr*rr**2) - 2) < 1e-6
assert abs(shell_q(rho).sum() - qe) < 1e-6
total, deform = shell_q(rho), shell_q(rho - rho_D - rho_H)
assert deform.sum() < -0.05
print(f"5Z quadrature: q_el = {total.sum():.5f}, deformation part = {deform.sum():.5f} a.u.")
for label, mask in (("r < R/2", rr < R0/2), ("R/2 < r < R", (rr > R0/2) & (rr < R0)), ("r > R", rr > R0)):
    print(f"  shell {label}: q_el = {total[mask].sum():.5f}, deformation = {deform[mask].sum():.5f} a.u.")
print(f"1 % error in q_el changes q by {f5/(1-f5):.3f} %")

# ---- cancelled fraction along R
fs = {}
for R in (1.0, 1.4, 2.0, 3.0, 4.0, 8.0):
    m, _, d, _ = solve(R, 'cc-pvtz'); qq = q_el(m, d); fs[R] = -qq*R**3/2
    print(f"TZ R = {R}: 2/R^3 = {2/R**3:.5f}, q = {2/R**3+qq:.6f} a.u., f = {fs[R]:.4f}, "
          f"promolecule f = {1-q_pro(R)*R**3/2:.4f}")
assert fs[1.0] < fs[1.4] < fs[2.0] and abs(fs[8.0] - 1) < 0.05

# ---- average over v = 0, J = 1 of HD
mp_, md = pc('proton-electron mass ratio'), pc('deuteron-electron mass ratio'); mu = mp_*md/(mp_ + md)
lo, hi, N = 0.65, 2.6, 17
nodes = (lo + hi)/2 + (hi - lo)/2*np.cos(np.pi*(np.arange(N) + 0.5)/N)
Es, Fs = [], []
for R in nodes:
    m, E, d, _ = solve(R, 'cc-pvtz'); Es.append(E); Fs.append(q_el(m, d)*R**3)
Efit = Chebyshev.fit(nodes, Es, N - 1, domain=[lo, hi]); Ffit = Chebyshev.fit(nodes, Fs, N - 1, domain=[lo, hi])
qR = lambda R: (2 + Ffit(R))/R**3
assert abs(qR(R0) - q_nuc - results['cc-pvtz']) < 1e-5
Ueff = lambda R: Efit(R) + 1/R + 1/(mu*R**2)
Re = minimize_scalar(lambda R: Efit(R) + 1/R, bounds=(1.2, 1.6), method='bounded', options={'xatol': 1e-9}).x
g = np.linspace(lo, hi, 66); dx = g[1] - g[0]; k = np.subtract.outer(np.arange(66), np.arange(66))
kin = np.where(k == 0, np.pi**2/3, 2*(-1.0)**abs(k)/np.where(k == 0, 1, k)**2)/(2*mu*dx**2)
prob = np.linalg.eigh(kin + np.diag(Ueff(g)))[1][:, 0]**2
gf = np.linspace(lo, hi, 3901)[1:-1]; hf = gf[1] - gf[0]
vec = sla.eigh_tridiagonal(Ueff(gf) + 1/(mu*hf**2), -np.ones(len(gf) - 1)/(2*mu*hf**2),
                           select='i', select_range=(0, 0))[1][:, 0]
q_avg = prob @ qR(g)
assert abs(vec**2 @ qR(gf) - q_avg) < 1e-5
s = 0.01; q1 = (qR(R0 + s) - qR(R0 - s))/(2*s); q2 = (qR(R0 + s) + qR(R0 - s) - 2*qR(R0))/s**2
x1, x2 = prob @ (g - R0), prob @ (g - R0)**2
shift = q_avg - qR(R0)
assert q1*x1 < 0 < q2*x2 and abs(shift) < 0.5*min(abs(q1*x1), q2*x2/2)
print(f"HD reduced mass = {mu:.2f} m_e; TZ equilibrium R = {Re:.4f} bohr")
print(f"v=0 J=1: <x> = {x1:.5f} bohr, <x^2> = {x2:.5f} bohr^2 (x = R - 1.4)")
print(f"TZ: q' = {q1:.4f} a.u./bohr, q'' = {q2:.3f} a.u./bohr^2")
print(f"linear term = {q1*x1:.5f}, quadratic term = {q2*x2/2:.5f}, higher = {shift-q1*x1-q2*x2/2:.5f} a.u.")
print(f"TZ: <2/R^3> = {prob @ (2/g**3):.5f}, <q> = {q_avg:.5f}, shift = {shift:.5f} a.u.")

# ---- coupling constant
Q_D = 0.0029
kHz = factor*Q_D*1e3; q_best = q5 + shift
print(f"input Q(D) = {Q_D} barn (rough recalled size, two figures)")
print(f"factor x Q(D) = {kHz:.1f} kHz per a.u.")
print(f"5Z, R = 1.4: proton {kHz*q_nuc:.0f} kHz, electrons {kHz*qe:.0f} kHz, C_Q = {kHz*q5:.0f} kHz")
print(f"promolecule C_Q = {kHz*q_pro(R0):.0f} kHz")
print(f"QZ - 5Z difference = {results['cc-pvqz']-qe:.5f} a.u. = {kHz*(results['cc-pvqz']-qe):.1f} kHz")
print(f"5Z + TZ shift: <q> = {q_best:.4f} a.u. = {q_best*efg_unit:.3e} V/m^2")
print(f"C_Q/Q = {factor*q_best:.2f} MHz per barn")
print(f"averaged C_Q = {kHz*q_best:.0f} kHz; fixed-axis splitting 3C_Q/4 = {0.75*kHz*q_best:.0f} kHz")
print("no test failed")
```

Running it gives:

```
Hartree energy / h = 6.5796839e+15 Hz
Bohr radius = 5.2917721e-11 m
barn / a0^2 = 3.5710648e-08
atomic unit of gradient = 9.7173624e+21 V/m^2
conversion factor = 234.9648 MHz per (a.u. barn)
I=1 levels in units of h C_Q: -0.5000 0.2500 0.2500
R = 1.4 bohr; proton term 2/R^3 = 0.72886 a.u.
1s charge within R = 0.53055; (4 pi/3) R^3 rho(R) = 0.22248
promolecule: q_el = -0.22454, q = 0.50433 a.u., f = 0.3081
FCI/cc-pvtz: E = -1.172335 Eh, q_el = -0.38258, q = 0.34629 a.u., f = 0.5249
FCI/cc-pvqz: E = -1.173796 Eh, q_el = -0.38715, q = 0.34171 a.u., f = 0.5312
FCI/cc-pv5z: E = -1.174223 Eh, q_el = -0.38930, q = 0.33956 a.u., f = 0.5341
5Z: rho(D) = 0.44549 bohr^-3, (4 pi/3) rho(D) = 1.86605 a.u.
5Z finite differences: raw V_zz = 2.20561, V_xx = 1.69627, q = 0.33956 a.u.
5Z quadrature: q_el = -0.38930, deformation part = -0.16477 a.u.
  shell r < R/2: q_el = -0.12595, deformation = -0.08387 a.u.
  shell R/2 < r < R: q_el = -0.17878, deformation = -0.07548 a.u.
  shell r > R: q_el = -0.08457, deformation = -0.00542 a.u.
1 % error in q_el changes q by 1.146 %
TZ R = 1.0: 2/R^3 = 2.00000, q = 1.437013 a.u., f = 0.2815, promolecule f = 0.1429
TZ R = 1.4: 2/R^3 = 0.72886, q = 0.346286 a.u., f = 0.5249, promolecule f = 0.3081
TZ R = 2.0: 2/R^3 = 0.25000, q = 0.035292 a.u., f = 0.8588, promolecule f = 0.5665
TZ R = 3.0: 2/R^3 = 0.07407, q = -0.016656 a.u., f = 1.2249, promolecule f = 0.8488
TZ R = 4.0: 2/R^3 = 0.03125, q = -0.007069 a.u., f = 1.2262, promolecule f = 0.9576
TZ R = 8.0: 2/R^3 = 0.00391, q = -0.000017 a.u., f = 1.0043, promolecule f = 0.9999
HD reduced mass = 1223.90 m_e; TZ equilibrium R = 1.4034 bohr
v=0 J=1: <x> = 0.04596 bohr, <x^2> = 0.02641 bohr^2 (x = R - 1.4)
TZ: q' = -1.1886 a.u./bohr, q'' = 4.142 a.u./bohr^2
linear term = -0.05464, quadratic term = 0.05471, higher = -0.00568 a.u.
TZ: <2/R^3> = 0.71039, <q> = 0.34068, shift = -0.00561 a.u.
input Q(D) = 0.0029 barn (rough recalled size, two figures)
factor x Q(D) = 681.4 kHz per a.u.
5Z, R = 1.4: proton 497 kHz, electrons -265 kHz, C_Q = 231 kHz
promolecule C_Q = 344 kHz
QZ - 5Z difference = 0.00215 a.u. = 1.5 kHz
5Z + TZ shift: <q> = 0.3340 a.u. = 3.245e+21 V/m^2
C_Q/Q = 78.47 MHz per barn
averaged C_Q = 228 kHz; fixed-axis splitting 3C_Q/4 = 171 kHz
no test failed
```
